# Newton solution of nonlinear screening in a ferroelectric tunnel stack

## The decision: linear formula or nonlinear solve

A calculation of a ferroelectric tunnel junction needs the charge, field and carrier density that a polarization induces at the electrodes. One line of linear screening theory supplies all three. The decision is whether that line suffices or a nonlinear Poisson equation must be solved, and the answer depends on the quantity wanted. In the example below, linear screening gives the barrier field within 2% of the nonlinear solution of the same model, but an interface density too small by more than half.

## Model and signs

The left electrode fills $x<0$, the ferroelectric $0<x<d$, and the right electrode $x>d$. The ferroelectric has a given uniform polarization $P$ along $+x$ and a background permittivity $\varepsilon_b$ for the rest of its response. Its bound charge is $-P$ per area at $x=0$ and $+P$ at $x=d$. Let $s$ be the free charge per area of the left electrode; neutrality gives the right electrode $-s$. The displacement in the barrier is then $s=\varepsilon_bE+P$, so

$$E=\frac{s-P}{\varepsilon_b}.$$

For $P>0$, equal work functions and no applied voltage, $0<s<P$ and $E$ opposes $P$: it is a depolarizing field.

In each electrode, electrons in one parabolic band move on a fixed neutralizing background of density $n_0$. Let $\psi$ be the potential relative to that electrode's own bulk, $E_F$ the bulk Fermi energy and $u=e\psi/E_F$. At zero temperature the local kinetic Fermi energy is $E_F+e\psi$, and the density of a parabolic band grows as its 3/2 power. The local (Thomas–Fermi) approximation therefore gives

$$n=n_0(1+u)_+^{3/2},\qquad \varepsilon\psi''=e(n-n_0),$$

where $(z)_+=\max(z,0)$. For small $u$, $n-n_0\approx\tfrac32n_0u$, hence

$$\psi''=\frac{\psi}{\lambda^2},\qquad \lambda^2=\frac{2\varepsilon E_F}{3e^2n_0}.$$

Let $U$ be the potential of the left bulk minus that of the right bulk. It equals the applied voltage plus $(W_R-W_L)/e$, where $W$ denotes a work function. Adding the potential drops from left to right gives

$$-\psi_L+Ed+\psi_R=U, \tag{1}$$

with $\psi_L,\psi_R$ taken at the interfaces. A positive $s$ means electron depletion on the left, $\psi_L<0$, and accumulation on the right, $\psi_R>0$.

In the linear regime $-\psi_L=s\Lambda_L$ and $\psi_R=s\Lambda_R$, where $\Lambda=\lambda/\varepsilon$. Equation (1) then yields

$$s_{\rm lin}=\frac{Pd/\varepsilon_b+U}{A},\qquad A=\frac d{\varepsilon_b}+\Lambda_L+\Lambda_R. \tag{2}$$

## Discrete equations and neutrality

Place nodes $\phi_i$ across the stack, with a node on each interface. Between neighbours the background displacement is $D_{i+1/2}=-\varepsilon(\phi_{i+1}-\phi_i)/h$. Gauss's law for the control volume of width $w_i$ around node $i$ is

$$R_i=D_{i+1/2}-D_{i-1/2}-q_i=0,\qquad q_i=e w_in_0\left[1-(1+u_i)_+^{3/2}\right]+b_i.$$

The bound charge $b_i$ is $-P$ at the left interface node, $+P$ at the right one, and zero elsewhere. Only the electrode part of a control volume carries free charge. The reference potential in $u_i$ is $0$ on the left and $-U$ on the right.

At the two outer ends the displacement is set to zero. Summing the equations cancels every interior displacement in pairs:

$$\sum_iR_i=-\sum_iq_i.$$

The bound charges sum to zero, so a solution has zero total free charge, whatever the mesh. Neutrality needs no multiplier or later correction. The potential is not left floating, because the carrier density depends on $\phi$ itself.

Fixing the end potentials instead allows displacement to leave the stack. In the linear regime an electrode of length $\ell$ then passes the fraction $1/\cosh(\ell/\lambda)$ of its interface displacement through its end. This is harmless for thick electrodes. For electrodes only 0.4 nm long, with the parameters given below, the converged fixed-end solution has a net charge of $-0.475\,e/\mathrm{nm}^2$. With zero-field ends the net charge is at rounding level.

## Why Newton iteration is safe here

The residual is the gradient of

$$\Omega=\sum_{\rm cells}\frac{\varepsilon(\Delta\phi)^2}{2h}+\sum_iw_in_0E_FF(u_i)-\sum_ib_i\phi_i,$$

$$F(u)=\tfrac25\left[(1+u)_+^{5/2}-1\right]-u.$$

Indeed $F'(u)=(1+u)_+^{3/2}-1$, and $\partial u/\partial\phi=e/E_F$ turns the second sum into minus the free charge. Since $F''=\tfrac32(1+u)_+^{1/2}\ge0$, $\Omega$ is convex.

A minimum exists because $\Omega$ rises without limit in every direction. A non-uniform change is penalized quadratically by the first sum. A uniform shift leaves the first and third sums unchanged, but $F$ grows at least linearly for large $|u|$.

The minimum is also unique. By convexity, $\Omega$ would be constant on the segment joining two minima. The quadratic sum then forces them to differ by a uniform shift, and every $F(u_i)$ must be linear along it. That happens only where all electrode nodes are fully depleted, but there every $F$ has slope $-1$, so $\Omega$ is not constant.

Newton's method solves $J\,\delta\phi=-R$. The matrix $J=\partial R/\partial\phi$ is symmetric and tridiagonal. Its off-diagonal entries are $-\varepsilon/h$, and its diagonal holds the neighbouring $\varepsilon/h$ plus

$$\frac{3e^2w_in_0}{2E_F}(1+u_i)_+^{1/2}.$$

It is positive definite as long as one control volume retains carriers. Then $R\cdot\delta\phi=-\delta\phi^TJ\delta\phi<0$, so the step points downhill in $\Omega$.

The algorithm is:

1. Start from $\phi=0$ on the left, $-U$ on the right, and a straight line in the barrier.
2. Assemble $R$ and $J$, and solve the tridiagonal system.
3. Try the full step $t=1$. Halve $t$ until $\Omega$ falls by at least $10^{-4}t\,|R\cdot\delta\phi|$, apart from an allowance for rounding.
4. Stop when the largest entry of $\delta\phi$ is below $10^{-9}$ V.

Intermediate iterates need not be neutral. A full step makes the linearized residual zero, leaving the remainder of the carrier law. Because $(1+u)_+^{3/2}$ is convex, its tangent underestimates the electron density. The net charge after a full step is therefore negative or zero, and it vanishes as the iteration converges.

## The first integral and the error of linear screening

For thick electrodes a second route needs no mesh. Multiply $\varepsilon\psi''=e(n-n_0)$ by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:

$$\frac{\varepsilon(\psi')^2}{2}=n_0E_FF(u).$$

At an interface $|\varepsilon\psi'|=|s|$, so

$$s^2=2\varepsilon n_0E_FF(u). \tag{3}$$

Together with (1), this leaves one scalar equation for $s$. It also gives the error of (2). For $|u|<1$,

$$F=\frac34u^2\left(1+\frac u6-\frac{u^2}{48}+\dots\right).$$

Define $s_0=\varepsilon E_F/(e\lambda)$ and let $y=\pm|s|/s_0$ have the sign of $u$. From the definition of $\lambda$, $s_0^2=\tfrac32\varepsilon n_0E_F$. Thus (3) is $y^2=\tfrac43F$, and its square root is

$$y=u+\frac{u^2}{12}-\frac{u^3}{72}+\dots$$

To invert, insert $u=y-y^2/12+\gamma y^3$. The cubic terms are $\gamma-\tfrac{2}{144}-\tfrac1{72}$, which must vanish, so $\gamma=\tfrac1{36}$:

$$u=y-\frac{y^2}{12}+\frac{y^3}{36}+\dots$$

For a given charge, depletion ($y<0$) needs a larger potential than linear theory predicts, and accumulation a smaller one, at leading order.

For $s>0$ the left electrode has $y=-s/s_{0L}$ and the right has $y=+s/s_{0R}$. In (1) the quadratic terms therefore enter with opposite signs and the cubic terms with the same sign. The quadratic coefficient of one electrode is

$$\frac{E_F}{12es_0^2}=\frac{1}{18en_0\varepsilon}.$$

For the cubic one, $E_F/(es_0)=\Lambda$ gives $\Lambda/(36s_0^2)$. Equation (1) becomes $s+cs^2+ks^3+\dots=s_{\rm lin}$, with

$$c=\frac1{18eA}\left(\frac1{n_L\varepsilon_L}-\frac1{n_R\varepsilon_R}\right),\qquad k=\frac1{36A}\left(\frac{\Lambda_L}{s_{0L}^2}+\frac{\Lambda_R}{s_{0R}^2}\right).$$

Solving successively,

$$s=s_{\rm lin}-c\,s_{\rm lin}^2-(k-2c^2)s_{\rm lin}^3+\dots \tag{4}$$

The band masses enter $c$ only through $A$. If the products $n_0\varepsilon$ of the two electrodes agree, the quadratic error cancels, but the cubic one remains.

Equation (3) also locates two failures. The linear density $1+\tfrac32y$ becomes negative when a depleted electrode carries $|s|>\tfrac23s_0$. The nonlinear density first reaches zero at $u=-1$, where $F=\tfrac35$ and $|s|=\sqrt{6\varepsilon n_0E_F/5}$. Beyond that, a layer empty of carriers forms.

## Mesh and truncation errors

The linearized scheme can be solved exactly on a uniform mesh. Put $\kappa=h/\lambda$ and number nodes from the interface into the electrode. Away from the interface $\psi_{j-1}+\psi_{j+1}=(2+\kappa^2)\psi_j$, so $\psi_j=\psi_0\rho^j$ with $\rho+1/\rho=2+\kappa^2$ and $\rho<1$. The interface node has half a control volume, hence

$$|s|=\frac{\varepsilon|\psi_0|}h\left(1-\rho+\frac{\kappa^2}2\right)=\frac{\varepsilon|\psi_0|}{2h}\left(\frac1\rho-\rho\right)=\frac{\varepsilon|\psi_0|}\lambda\sqrt{1+\frac{\kappa^2}4}.$$

The second form replaces $\kappa^2/2$ by $(\rho+1/\rho)/2-1$. The last uses $(1/\rho-\rho)^2=(2+\kappa^2)^2-4$. At fixed charge the surface potential is thus too small by the relative amount $\kappa^2/8$.

In the example each electrode is $15\lambda$ long and has 3000 cells, so $\kappa=1/200$ and this error is $3\times10^{-6}$. Ending an electrode at length $\ell$ with zero field multiplies the linear surface potential by $\coth(\ell/\lambda)$, a relative error near $2e^{-30}\approx2\times10^{-13}$. In the barrier the potential is a straight line, which the differences represent without error. For the nonlinear problem at 20 µC/cm², halving $h$ from $\lambda/10$ to $\lambda/20$ reduces the error in $\psi_R$, measured against the first-integral solution, by a factor of 3.99. This is second-order behaviour.

## Worked example

The parameters are round values in the regime of a half-metallic manganite / BaTiO₃ / SrRuO₃ junction: $d=4$ nm, $P=20$ µC/cm², relative background permittivity 10, and $U=0$. Both electrodes have $n_0=12$ nm⁻³. The left has one spin state, mass $2.5m_e$ and relative permittivity 20; the right has two spin states, mass $5m_e$ and relative permittivity 10. From $k_F=(6\pi^2n_0/g)^{1/3}$, with $g$ spin states, and $E_F=\hbar^2k_F^2/2m$:

| Electrode | $E_F$ (eV) | $\lambda$ (nm) | $\Lambda$ (V nm²/$e$) |
|---|---|---|---|
| left | 1.214 | 0.273 | 0.247 |
| right | 0.382 | 0.108 | 0.196 |

With $d/\varepsilon_b=7.238$ V nm²/$e$, $A=7.238+0.247+0.196=7.681$ in the same unit. Hence $s_{\rm lin}/P=7.238/7.681=0.9423$ and $s_{\rm lin}=18.846$ µC/cm². Newton iteration gives:

| $P$ (µC/cm²) | $s$ (µC/cm²) | $E$ (MV/cm) | Linear $E$ (MV/cm) | Deviation of $E$ from linear |
|---|---|---|---|---|
| 0.2 | 0.1885 | −0.0130 | −0.0130 | −0.011% |
| 2 | 1.8848 | −0.13015 | −0.13028 | −0.100% |
| 20 | 18.854 | −1.295 | −1.303 | −0.62% |
| −20 | −18.827 | 1.325 | 1.303 | +1.72% |

At small $P$ the relative deviation grows nearly in proportion to $P$, as the quadratic term requires. The first entry, $-0.0107\%$ before rounding, includes about $-0.0003\%$ of mesh error; without it the value is $-0.0104\%$. The part of $s$ even in $P$, from solutions at ±0.5 µC/cm², gives $c=-5.454\times10^{-4}$ nm²/$e$; the formula gives $-5.453\times10^{-4}$.

At 20 µC/cm² both corrections matter. Here $s_{\rm lin}=1.176\,e/\mathrm{nm}^2$, and $1\,e/\mathrm{nm}^2=16.02$ µC/cm². The quadratic term is $5.45\times10^{-4}\times1.176^2\,e/\mathrm{nm}^2=0.012$ µC/cm², positive for both directions. With $s_{0L}=4.91$ and $s_{0R}=1.95\,e/\mathrm{nm}^2$, $k=2.2\times10^{-4}$ nm⁴/$e^2$, and the cubic term is $\mp0.006$ µC/cm² for $\pm P$. Their sums, $+0.006$ and $+0.018$, compare with computed shifts of $+0.007$ and $+0.020$. The cubic term opposes the quadratic one for $+P$ and adds to it for $-P$, which explains the unequal deviations.

The charge is insensitive because the barrier supplies 94% of $A$. The interfaces are less forgiving:

| State, side | $\psi$ (V) | Linear $\psi$ (V) | $n/n_0$ | Linear $n/n_0$ |
|---|---|---|---|---|
| $+P$, left | −0.297 | −0.291 | 0.656 | 0.641 |
| $+P$, right | 0.221 | 0.231 | 1.98 | 1.90 |
| $-P$, left | 0.285 | 0.291 | 1.37 | 1.36 |
| $-P$, right | −0.245 | −0.231 | 0.215 | 0.095 |

In the last row the potential differs by 6%, but the density by a factor of 2.3. The cause is the linearized carrier law; the error in the potential acts the other way and offsets part of it. Inserting the linear potential into the 3/2 power gives $(1-0.2306/0.3823)^{3/2}=0.25$. This cheap repair suffices for an estimate here. The thresholds found above are $|s|=20.8$ µC/cm² for a negative linear density on the right and 27.9 µC/cm² for true full depletion.

For $-P$ the first four Newton updates are 0.29, $1.5\times10^{-2}$, $1.2\times10^{-4}$ and $8.0\times10^{-9}$ V. The last three give an order $\ln(8.0\times10^{-9}/1.2\times10^{-4})/\ln(1.2\times10^{-4}/1.5\times10^{-2})\approx2.0$. The net charges after the first three steps are $-0.13$, $-8.5\times10^{-4}$ and $-6.0\times10^{-8}\,e/\mathrm{nm}^2$. At $P=-60$ µC/cm², where the right interface is fully depleted, six iterations suffice without halving. A start running as a cosine of node number from $+3$ V to $-3$ V, used at $+20$ µC/cm², takes seven iterations and three halvings.

## Spin and tunnelling readout

If the left electrode stays half-metallic with unchanged magnetic order, each screening electron carries one Bohr magneton. At $U=0$ the $-P$ state then has a larger moment than the $+P$ state by $(18.854+18.827)/16.02=2.35\,\mu_B/\mathrm{nm}^2$.

For tunnelling, take barrier edges 1 eV above the common Fermi level before screening, so that $B_{L,R}=1\,\mathrm{eV}-e\psi_{L,R}$. For a free-electron mass the WKB exponent is

$$2\int_0^d\frac{\sqrt{2m_eB(x)}}\hbar dx=\frac{4d\sqrt{2m_e}}{3\hbar}\,\frac{B_L^{3/2}-B_R^{3/2}}{B_L-B_R}.$$

It is 41.6 for $+P$ and 40.5 for $-P$. The resistance ratio, from the exponentials alone, is 3.3; linear potentials give 3.5. The transmission factors are near $10^{-18}$, so direct-tunnelling readout would call for a thinner or lower barrier.

## Comparison with a real junction

The carrier densities and polarization are of the right order for these oxides, but the single parabolic bands, masses and permittivities are crude substitutes. The following effects were left out of the example, and some of them change the field more than nonlinearity does:

- **Nonlocal response.** Replacing Thomas–Fermi by Lindhard response at a specular surface lengthens linear screening by 0.7% on the left and 6% on the right. Through $\Lambda$ this raises the depolarizing field by about 3%, more than the nonlinear correction. These figures belong to the specular boundary condition. Where wave functions decay into a finite barrier, the density near the interface is suppressed even at $s=0$, and the corrections to $\Lambda$ can differ in size and in sign, so 3% indicates only an order of magnitude. The interface densities change more: the linear induced density there falls by 14% on the left and 35% on the right. At the depleted right interface this raises the linear $n/n_0$ from 0.10 to 0.41, a larger change than the nonlinear carrier law makes. The local interface densities above are therefore only indicative for a real electrode.
- **Temperature.** Fermi integrals at 300 K lengthen the right screening length by 0.2% in the bulk and 1.8% at the density of the depleted interface. A manganite's magnetization at 300 K is also well below saturation, which reduces the moment estimate.
- **Variable polarization.** Take a rough double well $E=-aP+aP^3/P_0^2$, with $a=1/(2\varepsilon_0\chi)$, $P_0=30$ µC/cm² and $\chi=50$. Solving it together with the electrodes gives $P=19.6$ µC/cm². The assumed 20 is thus consistent with this well, but inserting its zero-field value of 30 would not be. At this point the well is soft, so $P$ follows any error in the field: the error of linear screening in the charge grows from 0.04% to 0.5% for $+P$ and from 0.1% to 1.2% for $-P$.
- **Contact potential and bias.** With $P$ held at $+20$ µC/cm², $U=0.3$ V changes the field from $-1.29$ to $-0.59$ MV/cm, and $U=1$ V to $+1.06$ MV/cm. These are below the few MV/cm at which, roughly, thin oxide films break down. Holding $P$ fixed is a strong assumption under bias: with the double well above, $P$ rises to 24.7 and 31.4 µC/cm², the fields are $-0.89$ and $+0.33$ MV/cm, and the $+P$ state ceases to exist near $U=-0.15$ V.

Dead layers, domains, interface chemistry and changes of magnetic order are absent, and the model sets no bound on their effect. Within it, linear screening serves for the charge when $|s|$ is well below $s_0$ in both electrodes, and, as long as $P$ is held fixed, a barrier that dominates $A$ reduces the error further. At $U=0$ the same condition on $|s|$ serves for the field, but a thicker barrier does not improve its relative accuracy: the field $(s_{\rm lin}-P)/\varepsilon_b$ and its leading error both scale as $1/A$. Under bias the field can pass through zero. Its relative error is then large, although the absolute error stays small, about 0.01 MV/cm in the example at $P=+20$ µC/cm². Interface densities in this local model need the nonlinear carrier law sooner, above all on the depleted side; for a real electrode they need nonlocal response as well.
